# Cation transport number of a dense anodic film from marker depth: test program

```python
# Result under test: cation transport number t_plus of a dense anodic film
# from the depth of an inert marker, with new oxide at both interfaces:
#   t_plus = 1 - inner_growth / (kappa*q) = s + (1 - s)*r
# inner_growth : oxide added between marker and metal
# kappa*q      : thickness that the ionic charge q would make without loss
# s            : share of q equivalent to metal lost to the electrolyte
# r            : (rise in marker depth) / (rise in film thickness)
# The test follows single ions through a growing stack of M2O3 layers and
# counts the true t_plus from ions crossing a fixed plane of the film.
import random
from scipy.constants import physical_constants, epsilon_0

FARADAY = physical_constants["Faraday constant"][0]


def t_from_charge(L0, d0, L, d, lossless_growth):
    return 1 - ((L - d) - (L0 - d0)) / lossless_growth


def t_from_loss(L0, d0, L, d, s):
    return s + (1 - s) * (d - d0) / (L - L0)


def grow(L0, d0, shares, eject, dissolve, seed, n_inject=1200):
    """Random walk of ions; lengths in layers, charge in electrons.
    shares: chance that an injected ion is a cation, first and second half.
    eject: chance that an arriving cation is lost to the electrolyte.
    dissolve: chance that an outer layer dissolves per new inner layer."""
    rng = random.Random(seed)
    inner, outer = 0, L0 - 1            # end sites of the film
    marker = L0 - 1 - d0                # marker lies just outboard of this site
    plane = max(marker - 5, 0)          # ions are counted just outboard of it
    mobile = []
    injected = wire = lost = 0
    cations_crossed = anions_crossed = 0
    spare_cations = spare_anions = 0
    while injected < n_inject or mobile:
        while injected < n_inject and len(mobile) < 12:
            share = shares[0] if injected < n_inject // 2 else shares[1]
            if rng.random() < share:
                mobile.append([True, inner])
                wire += 3               # a metal atom gives three electrons
            else:
                mobile.append([False, outer])
            injected += 1
        k = int(rng.random() * len(mobile))
        is_cation, x = mobile[k]
        forward = rng.random() < 0.8
        step = 1 if forward == is_cation else -1
        x += step
        mobile[k][1] = x
        crossing = 0
        if step == 1 and x == plane + 1:
            crossing = 1
        elif step == -1 and x == plane:
            crossing = -1
        if is_cation:
            cations_crossed += crossing
        else:
            anions_crossed -= crossing
        if inner <= x <= outer:
            continue
        mobile[k] = mobile[-1]
        mobile.pop()
        if is_cation and x < inner:     # cation falls back into the metal
            wire -= 3
        elif is_cation:                 # cation reaches the electrolyte side
            if rng.random() < eject:
                lost += 1
            else:
                spare_cations += 1
                if spare_cations == 2:
                    spare_cations = 0
                    outer += 1
        elif x < inner:                 # anion reaches the metal
            spare_anions += 1
            if spare_anions == 3:
                spare_anions = 0
                inner -= 1
                wire += 6               # two metal atoms are oxidised
                if rng.random() < dissolve:
                    outer -= 1
                    lost += 2
                    assert outer > marker + 1, "marker almost uncovered"
    ionic = 3 * cations_crossed + 2 * anions_crossed
    return dict(L=outer - inner + 1, d=outer - marker, wire=wire, ionic=ionic,
                t=3 * cations_crossed / ionic, s=3 * lost / wire)


cases = [
    ("nearly bare, no loss", 2, 1, (0.4, 0.4), 0.0, 0.0),
    ("old film, ejection", 40, 5, (0.4, 0.4), 0.15, 0.0),
    ("share changes midway", 40, 15, (0.2, 0.6), 0.10, 0.0),
    ("strong dissolution", 150, 110, (0.2, 0.2), 0.0, 0.6),
]
print("Ion-by-ion model (layers; t+ counted, by charge, by loss; r; d/L)")
for number, (name, L0, d0, shares, eject, dissolve) in enumerate(cases):
    m = grow(L0, d0, shares, eject, dissolve, seed=11 + number)
    L, d, s, t = m["L"], m["d"], m["s"], m["t"]
    tA = t_from_charge(L0, d0, L, d, m["wire"] / 6)
    tB = t_from_loss(L0, d0, L, d, s)
    r = (d - d0) / (L - L0)
    # up to one cation and two anions wait for partners in unfinished layers
    tol = 12 / m["wire"]
    assert abs(m["wire"] - m["ionic"]) <= 4
    assert abs(tA - t) < tol and abs(tB - t) < tol
    assert abs((t - r) - s * (1 - t) / (1 - s)) < tol / (1 - s)
    if number == 0:
        assert abs(d / L - t) < tol + L0 / L
    else:
        assert r < t
    if number == 1:
        assert abs(d / L - t) > 0.03    # the simple ratio fails here
    if number == 3:
        assert s > t and d < d0         # marker has come nearer the surface
    print(f" {name}: L {L0}->{L}, d {d0}->{d}, s={s:.3f}")
    print(f"   t+ {t:.3f}, {tA:.3f}, {tB:.3f}; r={r:.3f}; d/L={d / L:.3f}")

# Worked example: barrier film on aluminium, chosen readings, rough materials data
L0, d0, L, d = 20.0, 5.0, 200.0, 80.0   # nm
q = 325.0                               # mC/cm2
density = 3.1                           # g/cm3, rough, amorphous alumina
mass_al, mass_o = 26.982, 15.999        # g/mol
molar_mass = 2 * mass_al + 3 * mass_o


def thickness_per_charge(rho):          # nm per mC/cm2
    return molar_mass / (rho * 6 * FARADAY) * 1e7 * 1e-3


kappa = thickness_per_charge(density)
full = kappa * q
outer_growth = d - d0
inner_growth = (L - d) - (L0 - d0)
s = 1 - (L - L0) / full
t_plus = t_from_charge(L0, d0, L, d, full)
r = outer_growth / (L - L0)
assert 0 < s < t_plus < 1 and r < t_plus
dissolved = s * q * 1e-3 / (3 * FARADAY) * mass_al * 1e6
print("Worked example: barrier film on aluminium")
print(f" film thickness start, end: {L0:.0f}, {L:.0f} nm")
print(f" marker depth start, end: {d0:.0f}, {d:.0f} nm")
print(f" charge: {q:.0f} mC/cm2; oxide density (rough): {density} g/cm3")
print(f" molar mass Al2O3: {molar_mass:.2f} g/mol")
print(f" kappa: {kappa:.4f} nm per mC/cm2")
print(f" lossless growth kappa*q: {full:.1f} nm")
print(f" outer growth: {outer_growth:.0f} nm; inner growth: {inner_growth:.0f} nm")
print(f" lost share s: {s:.4f}; dissolved Al: {dissolved:.2f} ug/cm2")
print(f" t+ = {t_plus:.3f}; t- = {1 - t_plus:.3f}")
print(f" lower bound r = {r:.3f}; simple ratio d/L = {d / L:.3f}")

# Size of neglected effects, with rough or assumed inputs
depth_error, drift = 3.0, 4.0           # nm, assumed
rho_error = 0.03                        # relative, assumed
current, leakage = 5.0, 0.01            # mA/cm2, leakage assumed
field, eps_r = 8.0, 9.0                 # MV/cm and relative permittivity, rough
young = 120e9                           # Pa, rough
k_film, h_bath = 1.5, 1000.0            # W/(m K), W/(m2 K), rough
breakdown = 400.0                       # V, rough, dilute electrolyte

dt_depth = t_from_charge(L0, d0, L, d + depth_error, full) - t_plus
dt_drift = t_from_charge(L0, d0, L, d + drift, full) - t_plus
rho_high = density * (1 + rho_error)
full_high = thickness_per_charge(rho_high) * q
dt_rho = t_from_charge(L0, d0, L, d, full_high) - t_plus
s_high = 1 - (L - L0) / full_high
outer_compact = outer_growth * (1 - rho_error)
s_light = 1 - (outer_compact + inner_growth) / full
r_light = outer_compact / (outer_compact + inner_growth)
leak_share = leakage / current
dt_leak = t_from_charge(L0, d0, L, d, full * (1 - leak_share)) - t_plus
E = field * 1e8                         # V/m
cap_charge = eps_r * epsilon_0 * E * 100    # uC/cm2
strain = eps_r * epsilon_0 * E**2 / (2 * young)
voltage = E * L * 1e-9
power = current * 1e-3 * voltage        # W/cm2
film_drop = power * 1e4 * L * 1e-9 / k_film
bath_rise = power * 1e4 / h_bath
print("Neglected effects (rough or assumed inputs)")
print(f" depth reading +{depth_error:.0f} nm: t+ changes by {dt_depth:+.3f}")
print(f" undoing an outward marker drift of {drift:.0f} nm: {dt_drift:+.3f}")
print(f" density +{100 * rho_error:.0f} %: t+ {dt_rho:+.3f}, s becomes {s_high:.4f}")
print(f" new outer oxide {100 * rho_error:.0f} % lighter: s={s_light:.4f}, r={r_light:.3f}")
print(f" current {current:.0f} mA/cm2, growth time {q / current:.0f} s")
print(f" leakage {leakage * 1e3:.0f} uA/cm2 ({100 * leak_share:.1f} %): t+ {dt_leak:+.4f}")
print(f" field {field:.0f} MV/cm, relative permittivity {eps_r:.0f}")
print(f" capacitive charge {cap_charge:.1f} uC/cm2, share {cap_charge / (q * 1e3):.1e}")
print(f" strain from electrostatic pressure {strain:.1e} (modulus {young / 1e9:.0f} GPa)")
print(f" final voltage {voltage:.0f} V; rough breakdown {breakdown:.0f} V")
print(f" peak heating {power:.2f} W/cm2; drop across film {film_drop:.1e} K")
print(f" specimen above bath {bath_rise:.0f} K (h = {h_bath:.0f} W/m2K)")
assert voltage < breakdown
print("success")
```

Running it gives:

```
Ion-by-ion model (layers; t+ counted, by charge, by loss; r; d/L)
 nearly bare, no loss: L 2->360, d 1->186, s=0.000
   t+ 0.517, 0.517, 0.517; r=0.517; d/L=0.517
 old film, ejection: L 40->375, d 5->161, s=0.071
   t+ 0.503, 0.503, 0.503; r=0.466; d/L=0.429
 share changes midway: L 40->383, d 15->176, s=0.055
   t+ 0.498, 0.499, 0.499; r=0.469; d/L=0.460
 strong dissolution: L 150->340, d 110->51, s=0.432
   t+ 0.257, 0.258, 0.256; r=-0.311; d/L=0.150
Worked example: barrier film on aluminium
 film thickness start, end: 20, 200 nm
 marker depth start, end: 5, 80 nm
 charge: 325 mC/cm2; oxide density (rough): 3.1 g/cm3
 molar mass Al2O3: 101.96 g/mol
 kappa: 0.5681 nm per mC/cm2
 lossless growth kappa*q: 184.6 nm
 outer growth: 75 nm; inner growth: 105 nm
 lost share s: 0.0252; dissolved Al: 0.76 ug/cm2
 t+ = 0.431; t- = 0.569
 lower bound r = 0.417; simple ratio d/L = 0.400
Neglected effects (rough or assumed inputs)
 depth reading +3 nm: t+ changes by +0.016
 undoing an outward marker drift of 4 nm: +0.022
 density +3 %: t+ -0.017, s becomes -0.0041
 new outer oxide 3 % lighter: s=0.0374, r=0.409
 current 5 mA/cm2, growth time 65 s
 leakage 10 uA/cm2 (0.2 %): t+ -0.0011
 field 8 MV/cm, relative permittivity 9
 capacitive charge 6.4 uC/cm2, share 2.0e-05
 strain from electrostatic pressure 2.1e-04 (modulus 120 GPa)
 final voltage 160 V; rough breakdown 400 V
 peak heating 0.80 W/cm2; drop across film 1.1e-03 K
 specimen above bath 8 K (h = 1000 W/m2K)
success
```
